# Thermal reduction of polaron hopping in the Holstein model: test program

```python
# Result under test: in the Lang-Firsov frame of the Holstein model the thermal
# mean of the hopping J between two sites is J*exp[-g^2 coth(w/2kT)].
# Symbols: w = phonon quantum, g^2 = huang_rhys = mean phonon number in the
# relaxed cloud of ONE occupied site, kT = thermal energy, N = Bose occupation.
# Energies are in meV unless a name says otherwise.
import numpy as np
from math import factorial
from scipy.constants import k as k_boltz, e as e_charge, hbar
from scipy.linalg import expm, eigh
from scipy.special import iv, eval_laguerre


def reduction(huang_rhys, w, kT):
    return np.exp(-huang_rhys / np.tanh(w / (2 * kT)))


def lowering(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)


def oscillator_functions(x, count):
    psi = np.zeros((count, x.size))
    psi[0] = np.pi ** -0.25 * np.exp(-x ** 2 / 2)
    psi[1] = np.sqrt(2.0) * x * psi[0]
    for n in range(1, count - 1):
        psi[n + 1] = (np.sqrt(2 / (n + 1)) * x * psi[n]
                      - np.sqrt(n / (n + 1)) * psi[n - 1])
    return psi


def thermal_overlap(separation, w, kT, count=70):
    """Boltzmann mean of <n|n displaced>, by quadrature in real space."""
    x = np.linspace(-22, 22, 3001)
    overlaps = np.sum(oscillator_functions(x, count)
                      * oscillator_functions(x - separation, count),
                      axis=1) * (x[1] - x[0])
    t = np.exp(-w / kT)
    return np.sum((1 - t) * t ** np.arange(count) * overlaps)


def pair_phonon_hamiltonians(w, g, delta, size=24):
    """Untransformed phonon Hamiltonians, electron on site 1 or on site 2."""
    b, one = lowering(size), np.eye(size)
    b1, b2 = np.kron(b, one), np.kron(one, b)
    free = w * (b1.T @ b1 + b2.T @ b2) + delta * (b1.T @ b2 + b2.T @ b1)
    return free + g * w * (b1 + b1.T), free + g * w * (b2 + b2.T)


def half_splitting(J, w, g):
    """Half the lowest level splitting of the untransformed two-site model."""
    h1, h2 = pair_phonon_hamiltonians(w, g, 0.0)
    hop = -J * np.eye(len(h1))
    levels = eigh(np.block([[h1, hop], [hop, h2]]), eigvals_only=True,
                  subset_by_index=[0, 1])
    return (levels[1] - levels[0]) / 2


# Example parameters: rough typical values for a disordered TiO2 film
w, huang_rhys, J, distance_nm = 90.0, 4.0, 30.0, 0.30
disorder, delta, T_room = 50.0, 5.0, 300.0
g = np.sqrt(huang_rhys)
meV_per_K = k_boltz / e_charge * 1e3
kT = meV_per_K * T_room

# Test: the transformation removes the local coupling, leaving -g^2 w
size, low = 120, 30
b = lowering(size)
D = expm(g * (b.T - b))
moved = D @ (w * b.T @ b + g * w * (b + b.T)) @ D.T
target = w * b.T @ b - huang_rhys * w * np.eye(size)
assert np.allclose(moved[:low, :low], target[:low, :low], atol=1e-6)

# Test: thermal factorial moments <b+^k b^k> = k! N^k
for ratio in (0.3, 1.0, 2.0):
    t = np.exp(-1 / ratio)
    N = 1 / np.expm1(1 / ratio)
    n = np.arange(400.0)
    falling = np.ones_like(n)
    for k in range(1, 6):
        falling = falling * (n - k + 1)
        moment = np.sum((1 - t) * t ** n * falling)
        assert np.isclose(moment, factorial(k) * N ** k, rtol=1e-9)

# Test: main result against real-space overlaps on two independent sites
worst = 0.0
for s in (0.5, 1.5, 4.0):
    for ratio in (0.1, 0.3, 1.0, 2.0):
        direct = thermal_overlap(np.sqrt(2 * s), 1.0, ratio) ** 2
        worst = max(worst, abs(direct / reduction(s, 1.0, ratio) - 1))
assert worst < 1e-6
direct_room = thermal_overlap(np.sqrt(2) * g, w, kT) ** 2

# Test: diagonal matrix elements are exp(-g^2/2) L_n(g^2)
for n in range(12):
    assert np.isclose(D[n, n], np.exp(-huang_rhys / 2)
                      * eval_laguerre(n, huang_rhys), atol=1e-9)

# Test: cold limit from the untransformed two-site spectrum at small J
J_small = 1e-3 * w
small_ratio = half_splitting(J_small, w, g) / J_small
assert np.isclose(small_ratio, np.exp(-huang_rhys), rtol=1e-4)

# Test: cloud holds g^2 phonons; vertical transfer costs 2 g^2 w
h1, h2 = pair_phonon_hamiltonians(w, g, 0.0)
energy, vector = eigh(h1, subset_by_index=[0, 0])
ground = vector[:, 0]
number = np.add.outer(np.arange(24), np.arange(24)).ravel()
cloud = np.sum(number * ground ** 2)
vertical = ground @ h2 @ ground - energy[0]
assert np.isclose(cloud, huang_rhys, rtol=1e-6)
assert np.isclose(vertical, 2 * huang_rhys * w, rtol=1e-6)


# Test: total elastic weight, including exchange of quanta between the sites
def elastic_explicit(w, kT):
    t = np.exp(-w / kT)
    weighted = D ** 2 * ((1 - t) * t ** np.arange(size))
    line = {m: np.trace(weighted, offset=-m) for m in range(-70, 71)}
    return sum(line[m] * line[-m] for m in line)


def elastic_formula(w, kT):
    return (reduction(huang_rhys, w, kT) ** 2
            * iv(0, 2 * huang_rhys / np.sinh(w / (2 * kT))))


for thermal in (kT, 0.6 * w, w):
    assert np.isclose(elastic_explicit(w, thermal),
                      elastic_formula(w, thermal), rtol=1e-6)


# Test: dispersive pair, cold from the full phonon problem, warm by overlaps
def dispersive_reduction(delta, kT):
    relative = w - delta
    return reduction(huang_rhys * (w / relative) ** 2, relative, kT)


for d in (delta, -delta):
    h1, h2 = pair_phonon_hamiltonians(w, g, d)
    v1 = eigh(h1, subset_by_index=[0, 0])[1][:, 0]
    v2 = eigh(h2, subset_by_index=[0, 0])[1][:, 0]
    cold = np.exp(-huang_rhys * (w / (w - d)) ** 2)
    assert np.isclose(abs(v1 @ v2), cold, rtol=1e-5)
    warm = thermal_overlap(2 * g * w / (w - d), w - d, kT)
    assert np.isclose(warm, dispersive_reduction(d, kT), rtol=1e-6)

# Worked example
factor = reduction(huang_rhys, w, kT)
J_eff = J * factor
t = np.exp(-w / kT)
p00, p01 = (1 - t) ** 2, 2 * (1 - t) ** 2 * t
f00, f01 = D[0, 0] ** 2, D[0, 0] * D[1, 1]
J_cold = J * np.exp(-huang_rhys)
J_exact = half_splitting(J, w, g)
# Two-level estimate with J_eff: it leaves out phonon-excited admixtures, which
# dominate the total electron weight on the second site
mixing = eigh(np.array([[0, -J_eff], [-J_eff, disorder]]))[1][1, 0] ** 2
elastic = elastic_formula(w, kT)
# Elastic line without its coherent part, spread over one phonon quantum
width = 2 * np.pi * J ** 2 * (elastic - factor ** 2) / w
rate = width * 1e-3 * e_charge / hbar
mobility = (distance_nm * 1e-7) ** 2 * rate / (kT * 1e-3)

print(f"phonon quantum: {w:.1f} meV")
print(f"single-site Huang-Rhys factor g^2: {huang_rhys:.2f}")
print(f"bare hopping J: {J:.1f} meV")
print(f"J / phonon quantum: {J / w:.3f}")
print(f"site distance: {distance_nm:.2f} nm")
print(f"polaron relaxation energy g^2 w: {huang_rhys * w:.1f} meV")
print(f"phonons in the cloud, from diagonalization: {cloud:.4f}")
print(f"vertical transfer energy, diagonalization: {vertical:.2f} meV")
print(f"kT at {T_room:.0f} K: {kT:.3f} meV")
print(f"Bose occupation N at 300 K: {1 / np.expm1(w / kT):.5f}")
print(f"coth(w/2kT) at 300 K: {1 / np.tanh(w / (2 * kT)):.5f}")
print(f"reduction factor at 300 K, formula: {factor:.6f}")
print(f"reduction factor at 300 K, overlaps: {direct_room:.6f}")
print(f"largest relative deviation in 12 overlap tests: {worst:.1e}")
print(f"J_eff at 300 K: {J_eff:.4f} meV = {J_eff * 1e-3:.3e} eV")
print(f"cold limit: factor {np.exp(-huang_rhys):.6f}, J_eff {J_cold:.4f} meV")
for T in (150.0, 300.0, 400.0, 600.0):
    f = reduction(huang_rhys, w, meV_per_K * T)
    print(f"T = {T:.0f} K: factor {f:.6f}, J_eff {J * f:.4f} meV")
print(f"small-J half splitting / J, two-site model: {small_ratio:.6f}")
print("Phonon occupations at 300 K")
print(f"both sites empty: probability {p00:.4f}, factor {f00:.5f}")
print(f"one quantum in all: probability {p01:.4f}, factor {f01:.5f}")
print(f"contribution of both empty to the mean: {p00 * f00:.6f}")
print(f"contribution of one quantum to the mean: {p01 * f01:.6f}")
print(f"remaining contribution: {factor - p00 * f00 - p01 * f01:.6f}")
print("Effects outside the mean-hopping picture")
print(f"cold half splitting at full J, diagonalized: {J_exact:.4f} meV")
print(f"its ratio to J exp(-g^2): {J_exact / J_cold:.4f}")
print(f"site-energy difference from disorder: {disorder:.1f} meV")
print(f"disorder / J_eff at 300 K: {disorder / J_eff:.1f}")
print(f"second-site weight, two-level J_eff estimate (no excited phonons): {mixing:.2e}")
for d in (delta, -delta):
    f = dispersive_reduction(d, kT)
    print(f"phonon transfer {d:+.1f} meV: factor {f:.6f}, "
          f"ratio to flat {f / factor:.3f}")
print(f"squared mean factor at 300 K: {factor ** 2:.3e}")
print(f"total elastic weight at 300 K: {elastic:.3e}")
print(f"elastic weight / squared mean: {elastic / factor ** 2:.3f}")
print(f"phonon-assisted rate times hbar, estimate: {width:.4f} meV")
print(f"phonon-assisted rate per neighbour, estimate: {rate:.2e} 1/s")
print(f"hopping mobility at 300 K, estimate: {mobility:.2e} cm2/Vs")
print("verified")
```

Output:

```
phonon quantum: 90.0 meV
single-site Huang-Rhys factor g^2: 4.00
bare hopping J: 30.0 meV
J / phonon quantum: 0.333
site distance: 0.30 nm
polaron relaxation energy g^2 w: 360.0 meV
phonons in the cloud, from diagonalization: 4.0000
vertical transfer energy, diagonalization: 720.00 meV
kT at 300 K: 25.852 meV
Bose occupation N at 300 K: 0.03174
coth(w/2kT) at 300 K: 1.06348
reduction factor at 300 K, formula: 0.014208
reduction factor at 300 K, overlaps: 0.014208
largest relative deviation in 12 overlap tests: 3.3e-13
J_eff at 300 K: 0.4262 meV = 4.262e-04 eV
cold limit: factor 0.018316, J_eff 0.5495 meV
T = 150 K: factor 0.018177, J_eff 0.5453 meV
T = 300 K: factor 0.014208, J_eff 0.4262 meV
T = 400 K: factor 0.009713, J_eff 0.2914 meV
T = 600 K: factor 0.003340, J_eff 0.1002 meV
small-J half splitting / J, two-site model: 0.018316
Phonon occupations at 300 K
both sites empty: probability 0.9394, factor 0.01832
one quantum in all: probability 0.0578, factor -0.05495
contribution of both empty to the mean: 0.017206
contribution of one quantum to the mean: -0.003176
remaining contribution: 0.000178
Effects outside the mean-hopping picture
cold half splitting at full J, diagonalized: 0.5666 meV
its ratio to J exp(-g^2): 1.0313
site-energy difference from disorder: 50.0 meV
disorder / J_eff at 300 K: 117.3
second-site weight, two-level J_eff estimate (no excited phonons): 7.27e-05
phonon transfer +5.0 meV: factor 0.007969, ratio to flat 0.561
phonon transfer -5.0 meV: factor 0.022895, ratio to flat 1.611
squared mean factor at 300 K: 2.019e-04
total elastic weight at 300 K: 9.057e-04
elastic weight / squared mean: 4.487
phonon-assisted rate times hbar, estimate: 0.0442 meV
phonon-assisted rate per neighbour, estimate: 6.72e+10 1/s
hopping mobility at 300 K, estimate: 2.34e-03 cm2/Vs
verified
```
